## A wrong attempt, and what mends it

**Student (wrong attempt: the Hall viscosity found here is false).** I have a model medium, elastically isotropic, with assumed density $\rho$ = 5000 kg/m³ and assumed sound speeds $c_L$ = 6000 m/s and $c_T$ = 3500 m/s. A Hall viscosity $\eta$ with axis $z$ breaks time reversal. With $j_x=-\kappa_{xy}\,\partial_yT$ and $r=c_L/c_T$, the intrinsic phonon value at low temperature is

$$\kappa_{xy}^{\rm int}=\frac{\pi^2k_B^4T^3}{45\,\hbar^3\rho c_T^3}\,C(r)\,\eta,\qquad C(r)=\frac{2(r^4+r^3+4r^2+r+1)}{r^3(r+1)}-1 .$$

At 5 K the made-up reading for sample A is $\kappa_{xy}$ = 2.06 × 10⁻⁵ W/(m K). I set $\kappa_{xy}^{\rm int}=\kappa_{xy}$ and get $\eta$ = 0.00167 kg/(m s). Done.

**Lecturer.** You also have sample B, the same medium with more impurities of the same kind. Repeat the step.

**Student.** Its made-up reading is 1.06 × 10⁻⁵ W/(m K), so $\eta$ = 8.59 × 10⁻⁴ kg/(m s). That differs from A by a factor of 1.94.

**Lecturer.** There is the symptom. In this model $\eta$ belongs to the medium, yet your value changes with the impurity content.

**Student.** Then the formula for $\kappa_{xy}^{\rm int}$ must be wrong.

**Lecturer.** The faulty line is "I set $\kappa_{xy}^{\rm int}=\kappa_{xy}$". The reading also contains skew scattering. But let us test your suspicion and derive the formula.

### The intrinsic part

**Lecturer.** Take the Hall stress $\sigma_{ij}=\eta(\epsilon_{ikz}v_{kj}+\epsilon_{jkz}v_{ki})$, with $v_{ij}$ the symmetric strain rate. For a plane wave its force, divided by $\rho$, is $\mathbf b\times\dot{\mathbf u}$, where

$$\mathbf b=\frac{g}{2}\,(2k^2\hat z-k_z\mathbf k),\qquad g=\eta/\rho .$$

A mode $\mathbf e\,e^{i(\mathbf k\cdot\mathbf r-\omega t)}$ obeys $\omega^2\mathbf e=D\mathbf e+i\omega\,\mathbf b\times\mathbf e$, with $D=c_T^2k^2+(c_L^2-c_T^2)\,\mathbf k\mathbf k^{T}$. We work to first order in $g$, with $c_L\neq c_T$.

**Student.** Which Berry curvature do you use? The modes are not normalised like electron states.

**Lecturer.** Positive-frequency modes carry the norm of the canonical pair, $\mathbf e^\dagger(2\omega-i\mathbf b\times)\mathbf e=1$. The connection is $\mathbf A=-\mathrm{Im}\,[\mathbf e^\dagger(2\omega-i\mathbf b\times)\nabla_k\mathbf e]$, and $\boldsymbol\Omega=\nabla_k\times\mathbf A$. Once the circulating energy-magnetisation current is removed,

$$\kappa_{xy}^{\rm int}=-\frac{k_B^2T}{\hbar V}\sum_{\mathbf k,s}\Big[c_2(n)-\frac{\pi^2}{3}\Big]\Omega_z(\mathbf k,s),$$

$$c_2(n)=(1+n)\ln^2\frac{1+n}{n}-\ln^2n-2\,\mathrm{Li}_2(-n)=\int_x^\infty\frac{y^2e^y}{(e^y-1)^2}\,dy,$$

where $n=1/(e^x-1)$ and $x=\hbar\omega/k_BT$.

**Student.** That $-\pi^2/3$ counts phonons that are not even excited.

**Lecturer.** We take as a premise that the curvature, summed over all branches and the whole zone of the underlying crystal, vanishes. The constant then drops out. What remains is weighted by $c_2$, which tends to zero for $\hbar\omega\gg k_BT$, so at low $T$ we use the linear acoustic branches and extend the $k$ integral to infinity.

There are two contributions. Let $\theta$ be the angle between $\mathbf k$ and $z$.

1. **Splitting.** The transverse modes become circular, $\hat{\mathbf e}_\pm=(\hat\theta\pm i\hat\varphi)/\sqrt2$, with
$$\omega_\pm=c_Tk\pm\tfrac14gk^2\cos\theta,\qquad \Omega_{z,\pm}=\mp\cos\theta/k^2 .$$
Their weighted sum is $-\tfrac12g\cos^2\theta\;dc_2/d\omega$.

2. **Mixing.** The longitudinal vector $\hat k$ gains $i c_L\,\mathbf b\times\hat k/[(c_L^2-c_T^2)k]$. Each transverse vector gains $\hat k$ with amplitude $i c_T\,\hat{\mathbf e}_\pm\cdot(\mathbf b\times\hat k)/[(c_L^2-c_T^2)k]$. Inserted in $\mathbf A$, these give the first-order curvatures
$$\Omega_z^{L}=gF_L\frac{1+\cos^2\theta}{k},\qquad \Omega_z^{T}=-gF_T\frac{1+\cos^2\theta}{k},$$
$$F_L=\frac{3c_L^2+c_T^2}{2c_L(c_L^2-c_T^2)},\qquad F_T=\frac{c_L^2+3c_T^2}{2c_T(c_L^2-c_T^2)},$$
where $\Omega_z^T$ is the sum over the transverse pair.

**Student.** And the integral over $\mathbf k$?

**Lecturer.** Integrate the splitting term by parts and use $\int_0^\infty x\,c_2\,dx=2\pi^4/15$:

$$\int\!\frac{d^3k}{(2\pi)^3}\sum_s c_2\,\Omega_z=g\Big(\frac{k_BT}{\hbar}\Big)^2\frac{2\pi^4}{15}\left[\frac{1}{6\pi^2c_T^3}+\frac{2}{3\pi^2}\Big(\frac{F_L}{c_L^2}-\frac{F_T}{c_T^2}\Big)\right].$$

Multiply by $-k_B^2T/\hbar$ and put $c_L=rc_T$. The result is your formula, with its $T^3$. For your medium $C$ = 3.12.

### The part that was left out

**Student.** So my formula was right, and the answer is still wrong?

**Lecturer.** Yes, because the reading you set equal to it also contains a skew part. Let impurities relax the heat current at a rate $1/\tau$ and deflect it at a rate $w$:

$$\frac{d\mathbf j}{dt}=-K\nabla T-\frac{\mathbf j}{\tau}-w\,\hat z\times\mathbf j .$$

In the steady state, to first order in $w\tau$, we get $\kappa_{xx}=K\tau$ and $\kappa_{xy}^{\rm skew}=w\tau\,\kappa_{xx}$. If one kind of impurity causes both processes, and the impurities are dilute and scatter independently, $1/\tau$ and $w$ are both proportional to its density. Then $S=w\tau$ is the same in A and B. Adding the two mechanisms, and taking no others into the model,

$$\kappa_{xy}=\kappa_{xy}^{\rm int}+S\,\kappa_{xx}.$$

**Student.** Suppose further readings followed $T^3$. Surely that would prove they are intrinsic.

**Lecturer.** Let $\tau$ and $w$ be independent of frequency and temperature. Then $\kappa_{xx}$ follows the phonon heat capacity, which goes as $T^3$ in the Debye limit, and so does $S\kappa_{xx}$. The power alone cannot separate the two parts. The two samples can:

$$\kappa_{xy}^{\rm int}=\frac{\kappa_{xx}^A\kappa_{xy}^B-\kappa_{xx}^B\kappa_{xy}^A}{\kappa_{xx}^A-\kappa_{xx}^B}.$$

**Student.** The made-up longitudinal readings at the same temperature are 2 W/(m K) for A and 1 W/(m K) for B. So I have:

| Quantity | Value |
|---|---|
| $S$ | 1.00 × 10⁻⁵ |
| skew part in A | 2.00 × 10⁻⁵ W/(m K) |
| $\kappa_{xy}^{\rm int}$, both samples | 6.00 × 10⁻⁷ W/(m K) |
| mended $\eta$ | 4.86 × 10⁻⁵ kg/(m s) |

**Lecturer.** Now the size of the error.

**Student.** Since $\kappa_{xy}^{\rm int}$ is linear in $\eta$, my first value was too large by $\kappa_{xy}^A/\kappa_{xy}^{\rm int}$, a factor of 34.3. With sample B alone it would have been 17.7. Less than a tenth of either reading was intrinsic.

**Lecturer.** And the mended $\eta$ reproduces both readings once $S\kappa_{xx}$ is added. Compare the intrinsic formula with the intercept at $\kappa_{xx}=0$, under the premises that gave us the straight line.